**Strain coupling of the Γ8 valence level and the effective hole deformation potential**

**Premises and conventions**

The system is a cubic crystal whose valence-band top at k = 0 is a fourfold level Γ8, described by angular momentum matrices J_x, J_y, J_z with J = 3/2 (in units of ħ). The split-off band is left out, and strain enters to first order. Energies are electron energies, so a hole sits at the highest level. Tensor strains ε_ij are used, with ε_xy half the engineering shear. Tension and extension are positive. The symbol {A,B} means (AB + BA)/2, and Σ' denotes a sum over the three pairs xy, yz, zx.

**1. The strain Hamiltonian**

Strain is even under time reversal. In the Γ8 quartet the even operators are the unit matrix and the five traceless quadratic forms in J. Under the cubic group the six strain components divide into the trace, a doublet of diagonal differences and a triplet of shears. The six even operators divide in the same way, each type occurring once. The linear coupling therefore has three constants:

H_ε = a Tr ε + H′,
H′ = −b Σ_i (J_i² − 5/4) ε_ii − (2d/√3) Σ' {J_i,J_j} ε_ij.

This fixes the signs of a, b and d.

**2. Splitting at k = 0**

Order the basis as J_z = 3/2, 1/2, −1/2, −3/2 and write the matrices as products of Pauli matrices:

J_z² − 5/4 = σ_z⊗σ_z
(J_x² − J_y²)/√3 = σ_x⊗1
(2/√3){J_x,J_y} = σ_y⊗1
(2/√3){J_y,J_z} = σ_z⊗σ_y
(2/√3){J_z,J_x} = σ_z⊗σ_x

Each of the five squares to 1, and any two of them anticommute. Since J_x² + J_y² + J_z² = 15/4, the diagonal part of H′ is

−b [ε_zz − (ε_xx + ε_yy)/2] σ_z⊗σ_z − b (√3/2)(ε_xx − ε_yy) σ_x⊗1.

On squaring H′ all cross terms cancel, and the squared coefficients add. With

[ε_zz − (ε_xx + ε_yy)/2]² + (3/4)(ε_xx − ε_yy)² = ½ Σ' (ε_ii − ε_jj)²

this gives H′² = E_ε² · 1, where

E_ε² = (b²/2) Σ' (ε_ii − ε_jj)² + d² Σ' ε_ij².

Because H′ is traceless, its eigenvalues are +E_ε and −E_ε, each twice. The levels are a Tr ε ± E_ε.

**3. Stress along [111]**

Let a uniaxial stress X act along n = (1,1,1)/√3. Every component of the stress tensor is then X/3. Hooke's law for a cubic crystal gives

ε_xx = ε_yy = ε_zz = X/[3(c11 + 2c12)],
ε_xy = ε_yz = ε_zx = X/(6c44).

The b term vanishes. With J_n = n·J,

J_n² = 5/4 + (2/3) Σ' {J_i,J_j},

so that H′ = −√3 d ε_xy (J_n² − 5/4). Define s = J_n² − 5/4, which is +1 for J_n = ±3/2 and −1 for J_n = ±1/2. The levels are

E_s = aX/(c11 + 2c12) − s dX/(2√3 c44),

and their separation is

Δ = |d X|/(√3 c44).

For d < 0 and compression (X < 0) the product dX is positive, so the doublet J_n = ±1/2 lies higher.

**4. Masses in the split doublets**

In the same electron-energy convention the Luttinger Hamiltonian is

H_k = −(ħ²/2m₀) [(γ1 + 5γ2/2) k² − 2γ2 Σ_i k_i² J_i² − 4γ3 Σ' k_i k_j {J_i,J_j}].

At fixed Δ > 0, the part of H_k that connects the two doublets is of order k². It changes the energies at order k⁴/Δ, so the masses at k = 0 follow from the part inside each doublet.

Take axes u, v perpendicular to n.

- The matrix elements of {J_n,J_u} between J_n = m and m′ carry the factor (m + m′)/2, which is zero for m′ = −m. For m′ = m the element of J_u is zero. The same holds for {J_n,J_v}.
- The operators {J_u,J_v} and J_u² − J_v² change J_n by 2, which connects no two states of one doublet.
- What remains is J_n² = 5/4 + s and J_u² = J_v² = 5/4 − s/2.

Inside a doublet, therefore,

{J_i,J_j} → (5/4) δ_ij + (s/2)(3n_i n_j − δ_ij).

For n along [111] this gives J_i² → 5/4 and, for i ≠ j, {J_i,J_j} → s/2. The γ2 terms cancel. Using Σ' k_i k_j = (3k_n² − k²)/2 = k_∥² − k_⊥²/2, one finds

E(k) = E_s − (ħ²/2m₀) [(γ1 − 2sγ3) k_∥² + (γ1 + sγ3) k_⊥²].

The hole masses are thus

m₀/m_∥ = γ1 − 2sγ3, m₀/m_⊥ = γ1 + sγ3.

For n along [001] the same projection leaves J_z² → 5/4 + s and J_x², J_y² → 5/4 − s/2, with no shear terms. The result has the same form with γ2 in place of γ3.

**5. Scattering by acoustic modes**

Now let the static stress be zero, so that the quartet is unsplit. Phonon strain couples through the same H_ε, evaluated at k = 0. The further premises are:

- All four spinors share one isotropic parabolic dispersion with mass m and are equally occupied.
- Phonon energies are small compared with k_BT and with the hole energy, so scattering is elastic.
- The modes are those of an isotropic medium with stiffnesses c_l (longitudinal) and c_t (transverse), obtained below as angular means.
- The rate is averaged over the direction of the initial wave vector.

A mode with wave vector q = q q̂, unit polarisation e and frequency ω has strain amplitude i q A s_ij, where

A² = ħ/(2ρVω), s_ij = (q̂_i e_j + q̂_j e_i)/2,

with ρ the mass density and V the volume. Absorption and emission together carry the factor 2N + 1, where N is the phonon occupation. For ħω ≪ k_BT this factor tends to 2k_BT/(ħω). With ρω² = c_λ q²,

A² q² (2N + 1) → k_BT/(V c_λ).

Let D be H_ε with ε replaced by s. Summing over the four final spinors uses their completeness:

Σ_f |⟨f|D|i⟩|² = ⟨i|D²|i⟩.

In the average over initial spinors the cross term between a Tr s and H′ vanishes because H′ is traceless. There remains a²(Tr s)² + E_s², where E_s² here denotes E_ε² evaluated with the mode tensor s_ij.

**6. Averages over directions**

For a fixed scattering angle, averaging over the common orientation of initial and final wave vectors makes q̂ isotropic. The needed means are

⟨q̂_x²⟩ = 1/3, ⟨q̂_x⁴⟩ = 1/5, ⟨q̂_x² q̂_y²⟩ = 1/15.

Longitudinal mode: s_ij = q̂_i q̂_j and Tr s = 1. Then ⟨(q̂_x² − q̂_y²)²⟩ = 2/5 − 2/15 = 4/15. Three pairs give

⟨E_s²⟩_l = (b²/2)(4/5) + d²/5 = (2/5)(b² + d²/2).

Transverse modes: Tr s = q̂·e = 0. Summing over both polarisations with Σ_e e_i e_j = δ_ij − q̂_i q̂_j,

Σ_e (s_xx − s_yy)² = q̂_x² + q̂_y² − (q̂_x² − q̂_y²)², with mean 2/5,
Σ_e s_xy² = (q̂_x² + q̂_y² − 4q̂_x² q̂_y²)/4, with mean 1/10.

Three pairs give

⟨E_s²⟩_t = (b²/2)(6/5) + 3d²/10 = (3/5)(b² + d²/2).

Stiffnesses: the Christoffel matrix C has C_ii = c11 q̂_i² + c44(1 − q̂_i²) and C_ij = (c12 + c44) q̂_i q̂_j for i ≠ j. Its longitudinal element is

q̂·C·q̂ = c11 Σ_i q̂_i⁴ + 2(c12 + 2c44) Σ' q̂_i² q̂_j²,

with mean

c_l = (3c11 + 2c12 + 4c44)/5.

The trace of C is c11 + 2c44. Half of the trace minus c_l is the mean transverse stiffness:

c_t = (c11 − c12 + 3c44)/5.

**7. The effective deformation potential**

Weight each contribution by 1/c_λ and define Ξ_eff by writing the sum as Ξ_eff²/c_l:

Ξ_eff²/c_l = [a² + (2/5)(b² + d²/2)]/c_l + (3/5)(b² + d²/2)/c_t.

Hence

**Ξ_eff² = a² + [2/5 + (3/5)(c_l/c_t)] (b² + d²/2).**

The golden rule gives the scattering rate

1/τ = (2π/ħ)(k_BT/c_l) Ξ_eff² g(E), g(E) = (2m)^(3/2) √E/(4π²ħ³),

where E is the hole energy and g(E) is the density of states of one spinor. The averaged squared coupling does not depend on the scattering angle θ. The weight 1 − cos θ therefore averages to 1, and 1/τ is also the momentum relaxation rate.

If the traceless coupling of the longitudinal mode is divided by c_t instead of c_l, the bracket becomes c_l/c_t, giving a² + (c_l/c_t)(b² + d²/2). This exceeds Ξ_eff² by (2/5)(c_l/c_t − 1)(b² + d²/2) when c_l > c_t. The two expressions coincide for c_l = c_t.

**8. Illustration: germanium under [111] compression**

The elastic constants are c11 = 129 GPa, c12 = 48 GPa and c44 = 67 GPa (compiled values, Råsander 2015). The band parameters are assumed: a = 2 eV, b = −2.5 eV, d = −5 eV, γ1 = 13 and γ3 = 5.5. The energies and masses below are therefore those of a model with germanium's elastic constants.

A compression of 1 GPa means X = −1 GPa. The shear strain is ε_xy = −0.00249, and the mean level moves by −8.89 meV. The doublets separate by

Δ = |d X|/(√3 c44) = 43.1 meV.

Since dX > 0, the upper doublet is J_n = ±1/2. The masses are:

| Doublet | m_∥/m₀ | m_⊥/m₀ |
|---|---|---|
| J_n = ±1/2 (upper) | 0.0417 | 0.133 |
| J_n = ±3/2 (lower) | 0.500 | 0.0541 |

The upper doublet is thus lighter along the stress than across it, and the lower doublet is heavier along it.

For acoustic scattering in the same model without static stress, c_l = 150 GPa and c_t = 56.4 GPa, so c_l/c_t = 2.66. The bracket 2/5 + (3/5)(c_l/c_t) equals 2.00, and b² + d²/2 equals 18.8 eV². The effective deformation potential is

Ξ_eff = 6.44 eV.